# Maxwell-Wagner relaxation and static capacitance of two leaky dielectric layers: a program that tests the result

```python
"""Maxwell-Wagner relaxation of two leaky dielectric layers in series.

Result under test (all quantities per unit area):
  Y(w) = G_dc + i w C_high + i w (C_static - C_high) / (1 + i w tau)
  tau = (C1 + C2) / (G1 + G2)
  C_static - C_high = (C1 G2 - C2 G1)^2 / ((C1 + C2) (G1 + G2)^2) >= 0
with C = permittivity / thickness and G = conductivity / thickness.
The gap vanishes only when eps1 * sigma2 = eps2 * sigma1.
C_static is the zero-frequency limit of Im(Y)/w.
In the worked example layer 1 is titania and layer 2 is alumina (SI inside).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar


def maxwell_wagner(C1, C2, G1, G2):
    """Derived formulas: C_high, C_static, G_dc, tau."""
    c_high = C1 * C2 / (C1 + C2)
    gap = (C1 * G2 - C2 * G1)**2 / ((C1 + C2) * (G1 + G2)**2)
    return c_high, c_high + gap, G1 * G2 / (G1 + G2), (C1 + C2) / (G1 + G2)


def series_admittance(w, C1, C2, G1, G2):
    """Definition: the impedances of the two layers add."""
    return 1 / (1 / (G1 + 1j * w * C1) + 1 / (G2 + 1j * w * C2))


# ---- Symbolic test of the single-relaxation form
a1, a2, g1, g2, w_s = sp.symbols("a1 a2 g1 g2 w", positive=True)
y1_s, y2_s = g1 + sp.I * w_s * a1, g2 + sp.I * w_s * a2
ch_s, cs_s, gd_s, tau_s = maxwell_wagner(a1, a2, g1, g2)
debye_s = gd_s + sp.I * w_s * (ch_s + (cs_s - ch_s) / (1 + sp.I * w_s * tau_s))
difference = sp.together(y1_s * y2_s / (y1_s + y2_s) - debye_s)
assert sp.expand(sp.numer(difference)) == 0
static_form = (a1 * g2**2 + a2 * g1**2) / (g1 + g2)**2
assert sp.simplify(cs_s - static_form) == 0

# ---- Random layers: limits taken from the admittance itself
rng = np.random.default_rng(7)
for trial in range(300):
    e1, e2, s1, s2, d1, d2 = rng.uniform(0.3, 3.0, 6)
    matched = trial % 3 == 0
    if matched:
        s2 = s1 * e2 / e1
    layers = (e1 / d1, e2 / d2, s1 / d1, s2 / d2)
    low = series_admittance(1e-6, *layers).imag / 1e-6
    high = series_admittance(1e6, *layers).imag / 1e6
    c_high, c_static, _, _ = maxwell_wagner(*layers)
    assert abs(low - c_static) < 1e-5 and abs(high - c_high) < 1e-5
    if matched:
        middle = series_admittance(1.0, *layers).imag
        assert abs(low - high) < 1e-6 and abs(middle - high) < 1e-6
    elif c_static - c_high > 1e-4:
        assert low > high

# ---- Voltage step integrated from conservation of interface charge
C1, C2, G1, G2 = 2.0, 1.0, 0.5, 1.5
c_high, c_static, g_dc, tau = maxwell_wagner(C1, C2, G1, G2)
dc_current = 1 / (1 / G1 + 1 / G2)


def step_response(t, state):
    v1 = (C2 - state[0]) / (C1 + C2)
    dq = G1 * v1 - G2 * (1 - v1)
    current = G1 * v1 - C1 * dq / (C1 + C2)
    return [dq, current - dc_current]


run = solve_ivp(step_response, (0, 40 * tau), [0.0, 0.0],
                t_eval=[tau, 40 * tau], rtol=1e-10, atol=1e-12)
q_tau, q_end = run.y[0]
assert abs(q_tau / q_end - (1 - np.exp(-1))) < 1e-7
impulse = 1 / (1 / C1 + 1 / C2)
assert abs(impulse + run.y[1, -1] - c_static) < 1e-7
v1_end = (C2 - q_end) / (C1 + C2)
plates = [C1 * v1_end, C2 * (1 - v1_end)]
assert abs(C1 * v1_end**2 + C2 * (1 - v1_end)**2 - c_static) < 1e-7
assert min(plates) < c_high < max(plates)
least = minimize_scalar(lambda v: C1 * v**2 + C2 * (1 - v)**2)
assert abs(least.fun - c_high) < 1e-9

# ---- Shuffled laminate of 8 bilayers solved by nodal equations
periods = 8
kinds = rng.permutation([0] * periods + [1] * periods)
for w in (0.05, 0.7, 9.0):
    pair = np.array([G1 + 1j * w * C1, G2 + 1j * w * C2]) * periods
    y = pair[kinds]
    nodal = np.diag(y[:-1] + y[1:]) - np.diag(y[1:-1], 1) - np.diag(y[1:-1], -1)
    source = np.zeros(2 * periods - 1, complex)
    source[0] = y[0]
    total = y[0] * (1 - np.linalg.solve(nodal, source)[0])
    debye = g_dc + 1j * w * (c_high + (c_static - c_high) / (1 + 1j * w * tau))
    assert abs(total - debye) < 1e-10

# ---- Worked example: titania (1) and alumina (2), rough typical values
e, eps0, kB, hbar = const.e, const.epsilon_0, const.k, const.hbar
T = 300.0
kT_volt = kB * T / e
k1, k2 = 40.0, 9.0
d1, d2 = 40e-9, 10e-9
s1, s2 = 1e-3, 1e-11          # S/m
probe = 0.020                 # V
C1, C2, G1, G2 = k1 * eps0 / d1, k2 * eps0 / d2, s1 / d1, s2 / d2
c_high, c_static, g_dc, tau = maxwell_wagner(C1, C2, G1, G2)
f_relax = 1 / (2 * np.pi * tau)
UF = 100.0                    # F/m^2 to uF/cm^2
MV = 1e-8                     # V/m to MV/cm
v1_fast, v2_fast = probe * C2 / (C1 + C2), probe * C1 / (C1 + C2)
v1_dc, v2_dc = probe * G2 / (G1 + G2), probe * G1 / (G1 + G2)
interface_charge = C2 * v2_dc - C1 * v1_dc


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("titania thickness", d1 * 1e9, "nm")
show("alumina thickness", d2 * 1e9, "nm")
show("titania relative permittivity", k1)
show("alumina relative permittivity", k2)
show("titania conductivity", s1 / 100, "S/cm")
show("alumina conductivity", s2 / 100, "S/cm")
show("temperature", T, "K")
show("probe voltage", probe * 1e3, "mV")
show("titania capacitance C1", C1 * UF, "uF/cm2")
show("alumina capacitance C2", C2 * UF, "uF/cm2")
show("titania eps/sigma", k1 * eps0 / s1 * 1e6, "us")
show("alumina eps/sigma", k2 * eps0 / s2, "s")
show("high-frequency capacitance", c_high * UF, "uF/cm2")
show("static capacitance", c_static * UF, "uF/cm2")
show("static / high-frequency ratio", c_static / c_high)
show("effective permittivity, high frequency", c_high * (d1 + d2) / eps0)
show("effective permittivity, static", c_static * (d1 + d2) / eps0)
show("relaxation time", tau * 1e6, "us")
show("relaxation frequency", f_relax / 1e3, "kHz")
show("dc conductance", g_dc * 1e-4, "S/cm2")
show("frequency where leakage equals w*C_static",
     g_dc / (2 * np.pi * c_static), "Hz")
for f in (1e3, 1e5, f_relax, 1e6, 1e8):
    Y = series_admittance(2 * np.pi * f, C1, C2, G1, G2)
    cap, loss = Y.imag / (2 * np.pi * f), Y.real / (2 * np.pi * f)
    print(f"at {f/1e3:.4g} kHz: C = {cap*UF:.4f}, G/w = {loss*UF:.4f} uF/cm2")
show("titania voltage just after step", v1_fast * 1e3, "mV")
show("alumina voltage just after step", v2_fast * 1e3, "mV")
show("titania voltage at dc", v1_dc * 1e3, "mV")
show("alumina voltage at dc", v2_dc * 1e3, "mV")
show("alumina field at dc", v2_dc / d2 * MV, "MV/cm")
show("titania-side plate charge / V at dc", C1 * v1_dc / probe * UF, "uF/cm2")
show("alumina-side plate charge / V at dc", C2 * v2_dc / probe * UF, "uF/cm2")
show("interface charge at dc", interface_charge * UF, "uC/cm2")
for ratio in (0.01, 0.1, k2 / k1, 1.0, 10.0):
    scan = maxwell_wagner(C1, C2, G1, ratio * s1 / d2)[1]
    print(f"static C at sigma2/sigma1 = {ratio:.4g}: {scan*UF:.4f} uF/cm2")

# ---- Neglected effect: diffusion and finite screening length in titania
density = 1e25                # mobile plus quickly exchanging charge, 1/m^3
debye_length = np.sqrt(k1 * eps0 * kT_volt / (e * density))


def diffusive_admittance(w, length, cells=2000):
    """Finite differences for unit current J = (s+iwe)E - s L^2 E''.
    Ohmic contact: E' = 0. Blocking alumina: purely displacement current."""
    h, eps = d1 / cells, k1 * eps0
    a = s1 * length**2 / h**2
    edge = 1 / (1j * w * eps)
    band = np.zeros((3, cells), complex)
    band[0, 1:] = -a
    band[0, 1] = -2 * a
    band[1] = 2 * a + s1 + 1j * w * eps
    band[2, :-1] = -a
    rhs = np.ones(cells, complex)
    rhs[-1] += a * edge
    field = np.append(solve_banded((1, 1), band, rhs), edge)
    return 1 / (trapezoid(field, dx=h) + 1 / (1j * w * C2))


def loss_peak(length):
    """Angular frequency of the largest Re(Y)/w, in units of 1/tau."""
    def negative_loss(log_x):
        w = np.exp(log_x) / tau
        return -diffusive_admittance(w, length).real / w / C2
    best = minimize_scalar(negative_loss, bounds=(np.log(0.1), np.log(10)),
                           method="bounded")
    return np.exp(best.x)


w_low = 1e-3 / tau
c_diffusive = diffusive_admittance(w_low, debye_length).imag / w_low
screening = debye_length * np.tanh(d1 / debye_length) / (k1 * eps0)
assert abs(c_diffusive * (1 / C2 + screening) - 1) < 1e-4
assert abs(loss_peak(0.1e-9) - 1) < 0.01    # thin screening layer: ohmic law
show("assumed titania charge density", density * 1e-6, "cm-3")
show("titania Debye length", debye_length * 1e9, "nm")
show("static C with diffusion", c_diffusive * UF, "uF/cm2")
show("loss-peak frequency with diffusion",
     loss_peak(debye_length) * f_relax / 1e3, "kHz")

# ---- Neglected effect: blocking depletion layer at the titania contact
barrier = 0.3                 # V
width = np.sqrt(2 * k1 * eps0 * barrier / (e * density))
bending = quad(lambda x: e * density * x / (k1 * eps0), 0, width)[0]
assert abs(bending / barrier - 1) < 1e-9 and width < d1
c_contact = 1 / (1 / C2 + width / (k1 * eps0))
show("depletion width for 0.3 eV contact barrier", width * 1e9, "nm")
show("intermediate-frequency C if that layer blocks", c_contact * UF, "uF/cm2")

# ---- Neglected effect: 0.5 nm of alumina lost to a conducting mixed layer
c_mixed = maxwell_wagner(C1, k2 * eps0 / (d2 - 0.5e-9), G1, G2)[1]
show("static C change for 0.5 nm thinner alumina",
     100 * (c_mixed / c_static - 1), "%", 2)

# ---- Neglected effect: field-enhanced conduction
optical = 3.0 * eps0
field2 = v2_dc / d2
lowering = np.sqrt(e * field2 / (np.pi * optical))
top = minimize_scalar(lambda x: e / (4 * np.pi * optical * x * 1e-9)
                      + field2 * x * 1e-9, bounds=(0.1, 200), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-6
boost = np.exp(lowering / kT_volt)
c_boost = maxwell_wagner(C1, C2, G1, boost * G2)[1]
show("Poole-Frenkel estimate of alumina current-to-field factor", boost, "", 2)
show("relative change of static C for that conductance factor", abs(c_boost / c_static - 1), "", 2)
hop = density**(-1 / 3) * v1_fast / d1 / (2 * kT_volt)
show("hopping nonlinearity in titania", 100 * (np.sinh(hop) / hop - 1), "%", 2)

# ---- Neglected effect: tunnelling (barrier 2 eV, mass 0.3 electron masses)
kappa = np.sqrt(2 * 0.3 * const.m_e * 2.0 * e) / hbar
shape = quad(lambda u: u * np.exp(-2 * d2 * kappa * (np.sqrt(1 + u * u) - 1)),
             0, 2)[0]
g_tunnel = e**2 / const.h / np.pi * kappa**2 * shape * np.exp(-2 * d2 * kappa)
show("tunnel / ohmic conductance of alumina", g_tunnel / G2, "", 2)

# ---- Neglected effects: breakdown, degeneracy, temperature, electrodes
breakdown = 7e8               # V/m, rough
show("dc bias for 7 MV/cm in alumina (ohmic layers)", breakdown * d2 * probe / v2_dc, "V", 3)
band_states = 2 * (3 * const.m_e * kB * T / (2 * np.pi * hbar**2))**1.5
show("charge density / band density of states (mass 3)",
     density / band_states, "", 2)
speedup = np.exp(0.3 * e / kB * (1 / T - 1 / 358.0))
tau_hot = maxwell_wagner(C1, C2, speedup * G1, speedup * G2)[3]
show("relaxation time at 358 K (0.3 eV activation)", tau_hot * 1e6, "us", 2)
dot_area = np.pi * (50e-6)**2
show("50 ohm electrode RC time, 100 um dot", 50 * c_high * dot_area * 1e9,
     "ns", 2)

print("verified")
```

Running it gives:

```
titania thickness: 40 nm
alumina thickness: 10 nm
titania relative permittivity: 40
alumina relative permittivity: 9
titania conductivity: 1e-05 S/cm
alumina conductivity: 1e-13 S/cm
temperature: 300 K
probe voltage: 20 mV
titania capacitance C1: 0.8854 uF/cm2
alumina capacitance C2: 0.7969 uF/cm2
titania eps/sigma: 0.3542 us
alumina eps/sigma: 7.969 s
high-frequency capacitance: 0.4194 uF/cm2
static capacitance: 0.7969 uF/cm2
static / high-frequency ratio: 1.9
effective permittivity, high frequency: 23.68
effective permittivity, static: 45
relaxation time: 0.6729 us
relaxation frequency: 236.5 kHz
dc conductance: 1e-07 S/cm2
frequency where leakage equals w*C_static: 0.01997 Hz
at 1 kHz: C = 0.7969, G/w = 0.0016 uF/cm2
at 100 kHz: C = 0.7396, G/w = 0.1354 uF/cm2
at 236.5 kHz: C = 0.6081, G/w = 0.1887 uF/cm2
at 1000 kHz: C = 0.4394, G/w = 0.0845 uF/cm2
at 1e+05 kHz: C = 0.4194, G/w = 0.0009 uF/cm2
titania voltage just after step: 9.474 mV
alumina voltage just after step: 10.53 mV
titania voltage at dc: 8e-07 mV
alumina voltage at dc: 20 mV
alumina field at dc: 0.02 MV/cm
titania-side plate charge / V at dc: 3.542e-08 uF/cm2
alumina-side plate charge / V at dc: 0.7969 uF/cm2
interface charge at dc: 0.01594 uC/cm2
static C at sigma2/sigma1 = 0.01: 0.7381 uF/cm2
static C at sigma2/sigma1 = 0.1: 0.4788 uF/cm2
static C at sigma2/sigma1 = 0.225: 0.4194 uF/cm2
static C at sigma2/sigma1 = 1: 0.5985 uF/cm2
static C at sigma2/sigma1 = 10: 0.8432 uF/cm2
assumed titania charge density: 1e+19 cm-3
titania Debye length: 2.391 nm
static C with diffusion: 0.7562 uF/cm2
loss-peak frequency with diffusion: 256.9 kHz
depletion width for 0.3 eV contact barrier: 11.52 nm
intermediate-frequency C if that layer blocks: 0.6329 uF/cm2
static C change for 0.5 nm thinner alumina: 5.3 %
Poole-Frenkel estimate of alumina current-to-field factor: 11
relative change of static C for that conductance factor: 8e-07
hopping nonlinearity in titania: 0.0075 %
tunnel / ohmic conductance of alumina: 8.4e-20
dc bias for 7 MV/cm in alumina (ohmic layers): 7 V
charge density / band density of states (mass 3): 0.077
relaxation time at 358 K (0.3 eV activation): 0.1 us
50 ohm electrode RC time, 100 um dot: 1.6 ns
verified
```
